Appendix: Capacitance eigenmodes of an N-wire bus

1. Premises and conventions

N parallel wires, N ≥ 2, are numbered j = 1 to N across the bus. They run along x from the drivers at x = 0 to the far ends at x = ℓ. The ground conductor is at zero potential. V_j(x,t) is the voltage of wire j, I_j(x,t) its current, counted positive towards increasing x, and q_j(x,t) its charge per unit length. The premises are:

(a) Each wire, edge wires included, has the same capacitance Cg > 0 per unit length to ground.

(b) Each pair of adjacent wires has the same coupling capacitance Cc > 0 per unit length. Coupling between wires that are not adjacent is set to zero.

(c) Each wire has the same resistance r > 0 per unit length. Inductance and leakage are set to zero. Cg, Cc and r depend neither on x nor on time nor on voltage.

(d) Each wire is driven through the same resistance Rd > 0 by an ideal source. The far ends are open, so no current flows there.

(e) The bus is uncharged before t = 0. At t = 0 the source of wire j steps from zero to the constant voltage E_j.

Capital Cg and Cc are thus capacitances per unit length, and so are the modal capacitances c_m derived below.


2. The capacitance matrix

The charge on a wire is the sum of the charges on its capacitors. For an interior wire,

q_j = Cg V_j + Cc (V_j − V_(j−1)) + Cc (V_j − V_(j+1)),  1 < j < N.   (1)

An edge wire has one neighbour, hence one coupling term:

q_1 = Cg V_1 + Cc (V_1 − V_2),
q_N = Cg V_N + Cc (V_N − V_(N−1)).   (2)

With the voltages and charges collected in columns V and q, these relations read

q = C V,  C = Cg 1 + Cc L,   (3)

where 1 is the unit matrix. The matrix L has diagonal entries 1, 2, 2, ..., 2, 1, entries −1 directly beside the diagonal, and zeros elsewhere. For N = 2 the diagonal is 1, 1. L is real and symmetric, and so is C.

An eigenvector of L with eigenvalue λ is an eigenvector of C with eigenvalue Cg + λ Cc, because the unit matrix leaves every vector unchanged. It remains to diagonalise L.


3. Eigenvectors and eigenvalues

Let u_j be the components of an eigenvector. Two fictitious wires, j = 0 and j = N + 1, bring the edge rows into the form of the interior rows. If

u_0 = u_1 and u_(N+1) = u_N,   (4)

then u_1 − u_2 = 2u_1 − u_0 − u_2, and the last row changes in the same way. The eigenvalue equation becomes

2u_j − u_(j−1) − u_(j+1) = λ u_j,  j = 1 to N,   (5)

together with the conditions (4).

Take the trial form u_j = cos(θ(j − 1/2)). It is even about the point j = 1/2, so u_0 = u_1 holds for every θ. The addition theorem gives

u_(j−1) + u_(j+1) = 2 cos θ · u_j,

and (5) is satisfied with

λ = 2 − 2 cos θ = 4 sin²(θ/2).   (6)

The second condition in (4) fixes θ:

u_(N+1) − u_N = cos(θ(N + 1/2)) − cos(θ(N − 1/2)) = −2 sin(Nθ) sin(θ/2) = 0.   (7)

This holds for θ = mπ/N with integer m. The values m = 0, 1, ..., N − 1 give angles in the interval 0 ≤ θ < π, on which cos θ is strictly decreasing. The N eigenvalues from (6) are therefore all different. None of the vectors is zero, since their first component cos(mπ/(2N)) is positive. An N × N matrix has at most N different eigenvalues, so the list is complete:

λ_m = 4 sin²(mπ/(2N)),
c_m = Cg + 4 Cc sin²(mπ/(2N)),  m = 0 to N − 1.   (8)

Eigenvectors of a real symmetric matrix that belong to different eigenvalues are orthogonal. Their lengths follow from

Σ_j cos²(mπ(j − 1/2)/N) = N/2 + (1/2) Σ_j cos(α(j − 1/2)),  α = 2mπ/N.   (9)

For m ≥ 1, multiply the last sum by 2 sin(α/2). Each term becomes sin(αj) − sin(α(j − 1)), and the sum telescopes to sin(αN) = sin(2mπ) = 0. The factor sin(α/2) = sin(mπ/N) is nonzero for 1 ≤ m ≤ N − 1, so the sum itself vanishes and the squared length is N/2. For m = 0 all N components equal 1 and the squared length is N. The normalised modes are

w_0(j) = 1/√N,
w_m(j) = √(2/N) cos(mπ(j − 1/2)/N),  m = 1 to N − 1.   (10)


4. Bounds on the modal capacitances

As m runs from 0 to N − 1, the angle mπ/(2N) increases from 0 and stays below π/2. The squared sine increases strictly on this interval, hence

Cg = c_0 < c_1 < ... < c_(N−1) < Cg + 4Cc.   (11)

The largest modal capacitance follows from sin(π/2 − π/(2N)) = cos(π/(2N)):

c_(N−1) = Cg + 4 Cc cos²(π/(2N)).   (12)

The lower bound is attained by the uniform mode, in which adjacent wires have equal voltages and the coupling capacitors carry no charge. The upper bound is not attained at any finite N. It is the limit of (12) for N → ∞, because cos²(π/(2N)) then tends to 1.


5. Separation of the RC equations

Ohm's law along a wire and conservation of charge give

∂V_j/∂x = −r I_j,  ∂I_j/∂x = −∂q_j/∂t.   (13)

Differentiate the first relation with respect to x, insert the second, and use (3):

∂²V/∂x² = r C ∂V/∂t.   (14)

At the driver, V_j(0,t) = E_j − Rd I_j(0,t). With I_j from (13), the boundary conditions are

V_j = E_j + (Rd/r) ∂V_j/∂x at x = 0,  ∂V_j/∂x = 0 at x = ℓ.   (15)

Define the modal voltages and modal source steps

a_m(x,t) = Σ_j w_m(j) V_j(x,t),  e_m = Σ_j w_m(j) E_j.   (16)

Multiply row j of (14) by w_m(j) and sum over j. Since r is the same number in every row, it stands outside the sum. Since C is symmetric, the row vector w_m times C equals c_m times that row vector. Therefore

∂²a_m/∂x² = r c_m ∂a_m/∂t.   (17)

The same sum applied to (15) gives

a_m = e_m + (Rd/r) ∂a_m/∂x at x = 0,  ∂a_m/∂x = 0 at x = ℓ.   (18)

Equality of the driver resistances is used here, as it keeps Rd outside the sum. Equations (17) and (18) contain one mode each. The N coupled wires have become N independent RC lines with common r, Rd and ℓ and with the capacitances c_m.


6. Modal time constants

Introduce the dimensionless quantities

ξ = x/ℓ,  s = t/(r c_m ℓ²),  δ = Rd/(rℓ),   (19)

and write a_m = e_m (1 − g). Then (17), (18) and the uncharged initial state become

∂g/∂s = ∂²g/∂ξ²,
g = δ ∂g/∂ξ at ξ = 0,  ∂g/∂ξ = 0 at ξ = 1,  g = 1 at s = 0.   (20)

No modal capacitance remains in (20). One function g(ξ,s) serves all modes, and c_m enters through the time scale in s.

Solutions of the form g = X(ξ) exp(−μs) require X'' = −μX with the boundary conditions of (20). Multiply by the complex conjugate X* and integrate by parts from 0 to 1. The boundary term at ξ = 1 vanishes, and X'(0) = X(0)/δ, so

μ ∫|X|² dξ = ∫|X'|² dξ + |X(0)|²/δ.   (21)

The right side is real and not negative. It would vanish if X were constant with X(0) = 0, which is the zero function. Hence μ > 0, and μ = y² with y > 0.

The condition X'(1) = 0 selects X = cos(y(1 − ξ)) up to a factor. Its derivative is y sin(y(1 − ξ)), and the condition at ξ = 0 becomes

cos y = δ y sin y.   (22)

Where cos y = 0, the right side is nonzero, so such y are not roots. Division by δ cos y then gives y tan y = 1/δ. The left side rises continuously and strictly from 0 to infinity on each interval kπ < y < kπ + π/2, k = 0, 1, 2, ..., and is zero or negative on the rest of the positive axis where it is defined. There is thus one root y_k in each of these intervals and none elsewhere.

Since s = t/(r c_m ℓ²), the decay exp(−y_k² s) equals exp(−t/τ(m,k)) with

τ(m,k) = r c_m ℓ²/y_k².   (23)

The roots y_k do not depend on m. Multiplying (11) by rℓ²/y_k² gives, for every m and for each fixed k,

r Cg ℓ²/y_k² ≤ τ(m,k) < r (Cg + 4Cc) ℓ²/y_k².   (24)

The two bounds are the time constants of the same spatial order k on single lines of capacitance Cg and Cg + 4Cc. The comparison is made at equal k: because y_k > kπ, the time constants of every mode tend to zero as k grows. The slowest exponential of the bus has the largest c_m and the smallest y_k, which is τ(N−1,0). From (12) and (23),

τ(N−1,k)/τ(0,k) = 1 + 4 (Cc/Cg) cos²(π/(2N)).   (25)


7. Wire voltages

Let X_k denote cos(y_k(1 − ξ)). For two different roots,

(y_k² − y_l²) ∫X_k X_l dξ = [X_k X_l' − X_k' X_l] taken from 0 to 1.   (26)

At ξ = 1 both derivatives vanish. At ξ = 0 the relation X = δX' makes the two terms cancel. The X_k are therefore orthogonal, and by the theorem on regular Sturm–Liouville problems they form a complete set. The initial value g = 1 is expanded, in the mean-square sense, with the coefficients

B_k = ∫X_k dξ / ∫X_k² dξ.

The two integrals are sin y_k/y_k and 1/2 + sin(2y_k)/(4y_k), so that

B_k = 4 sin y_k/(2y_k + sin 2y_k).   (27)

Since the w_m are orthonormal, (16) is inverted by V_j = Σ_m w_m(j) a_m, and for t > 0

V_j(x,t) = Σ_m w_m(j) e_m [1 − Σ_k B_k cos(y_k(1 − x/ℓ)) exp(−t/τ(m,k))].   (28)

The modal amplitudes e_m state which time constants a switching pattern excites. If all sources step by the same E, the pattern is proportional to w_0. By orthogonality every e_m with m ≥ 1 vanishes, and each wire responds as a single line of capacitance Cg.

For the alternating pattern E_j = E p_j with p_j = (−1)^(j−1), the matrix L multiplies p_j by 4 on interior wires and by 2 on edge wires. For N = 2 the pattern is the mode m = 1. For N ≥ 3 the two factors differ, and the pattern is not a single mode. Its share in the highest mode follows from (10). With m = N − 1 the argument of the cosine is π(j − 1/2) − π(j − 1/2)/N, and cos(π(j − 1/2)) = 0, so

w_(N−1)(j) = √(2/N) (−1)^(j−1) sin(π(j − 1/2)/N).   (29)

The highest mode alternates in sign under a half-sine envelope. Its scalar product with p is √(2/N) Σ_j sin(π(j − 1/2)/N). Multiplying this sine sum by 2 sin(π/(2N)) turns each term into cos(π(j − 1)/N) − cos(πj/N), which telescopes to 1 − cos π = 2. The sine sum is therefore 1/sin(π/(2N)). Dividing the squared scalar product by the squared length N of the pattern gives the share

P = 2/(N² sin²(π/(2N))).   (30)

For N = 2 this is 1, in agreement with the statement above.


8. Numerical illustration: a 16-wire air-gapped bus

The model bus has N = 16 wires. Its parameters are assumed: Cg = 80 pF/m, r = 40 Ω/µm, ℓ = 100 µm and Rd = 1000 Ω. With the gaps between the wires filled, the coupling is assumed to be 90 pF/m. Air gaps are assumed to multiply it by 0.5 and to leave Cg and r unchanged, which gives Cc = 45 pF/m.

The resistance ratio is δ = 0.250, and the lowest root of (22) is y_0 = 1.265. Equations (8) and (23) with k = 0 give the following values. The last column holds for the filled gaps.

m | λ_m | c_m, air gaps (pF/m) | τ(m,0), air gaps (ps) | τ(m,0), filled gaps (ps)
0 | 0 | 80 | 20.0 | 20.0
4 | 0.586 | 106 | 26.6 | 33.2
8 | 2 | 170 | 42.5 | 65.0
12 | 3.41 | 234 | 58.4 | 96.9
15 | 3.96 | 258 | 64.6 | 109

For the air-gapped bus the bounds in (24) are 20.0 ps and 65.0 ps, and all 16 modal time constants with k = 0 lie in this range. The ratio (25) of the slowest to the fastest of them is 3.23, against 5.46 with filled gaps. The uniform mode keeps its time constant, since c_0 does not contain Cc. The differences τ(m,0) − τ(0,0) are proportional to Cc, so the air gaps multiply each of them by 0.5. For alternating switching, (30) assigns the share P = 0.813 of the squared pattern to the mode m = 15, whose slowest time constant the air gaps lower from 109 ps to 64.6 ps.